# GaAs/InP Valence Offset from Iron Acceptor Levels, with Uncertainties: a numerical check

```python
"""
Valence offset of GaAs/InP from Fe acceptor levels.
Result under test:
    dEv = Ev(GaAs) - Ev(InP) = level_InP - level_GaAs + delta
where level_X is the Fe(3+/2+) level above the valence edge of X and delta
is the misalignment of the Fe levels on a common scale (rule: delta ~ 0).
In InP the level is known from both band edges (h from the valence edge,
e from the conduction edge) and h + e = gap is imposed by least squares.
All energies are in eV. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import multivariate_normal

# ---------------------------------------------------------------- inputs
level_gaas, sd_gaas = 0.50, 0.03
h_inp, sd_h = 0.78, 0.03
e_inp, sd_e = 0.64, 0.03
gap_inp, sd_gap_inp = 1.4, 0.02
gap_gaas, sd_gap_gaas = 1.5, 0.02
sd_rule, sd_rule_small = 0.10, 0.05


# ------------------------------------- model hosts with a known offset
def chain_level(valence_edge, gap, hop, bare, coupling, cells=200):
    """Diagonalize a diatomic ring with one extra orbital on an anion."""
    size = 2 * cells
    host = np.zeros((size, size))
    for site in range(size):
        host[site, site] = valence_edge + (gap if site % 2 else 0.0)
        neighbour = (site + 1) % size
        host[site, neighbour] = host[neighbour, site] = hop
    host_energies = np.linalg.eigvalsh(host)
    top = host_energies[cells - 1]
    bottom = host_energies[cells]
    full = np.zeros((size + 1, size + 1))
    full[:size, :size] = host
    full[size, size] = bare
    full[0, size] = full[size, 0] = coupling
    energies = np.linalg.eigvalsh(full)
    inside = energies[(energies > top + 1e-6) & (energies < bottom - 1e-6)]
    assert len(inside) == 1
    return inside[0], top


def green_level(valence_edge, gap, hop, bare, coupling):
    """Level from E = bare + V^2 G(E), G of the infinite chain."""
    def mismatch(energy):
        above = energy - valence_edge
        below = gap - above
        green = np.sqrt(below / (above * (above * below + 4 * hop**2)))
        return energy - bare - coupling**2 * green
    return brentq(mismatch, valence_edge + 1e-10,
                  valence_edge + gap - 1e-10, xtol=1e-13)


hop, bare, coupling = 2.0, 0.45, 0.5
edge_a, gap_a, edge_b, gap_b = 0.0, 1.5, -0.3, 1.4
level_a, top_a = chain_level(edge_a, gap_a, hop, bare, coupling)
level_b, top_b = chain_level(edge_b, gap_b, hop, bare, coupling)
green_a = green_level(edge_a, gap_a, hop, bare, coupling)
green_b = green_level(edge_b, gap_b, hop, bare, coupling)
assert abs(level_a - green_a) < 1e-8
assert abs(level_b - green_b) < 1e-8
model_true = edge_a - edge_b
model_inferred = (level_b - top_b) - (level_a - top_a)
model_delta = green_a - green_b
assert abs(model_inferred + model_delta - model_true) < 1e-8
assert abs(model_delta) < min(level_a - bare, level_b - bare)


# ------------------------------------------------ closure adjustment
var_sum = sd_h**2 + sd_e**2 + sd_gap_inp**2


def adjust(h, e, gap):
    misclosure = h + e - gap
    return (h - misclosure * sd_h**2 / var_sum,
            e - misclosure * sd_e**2 / var_sum,
            gap + misclosure * sd_gap_inp**2 / var_sum)


h_adj, e_adj, gap_adj = adjust(h_inp, e_inp, gap_inp)
misclosure = h_inp + e_inp - gap_inp
var_h_adj = sd_h**2 - sd_h**4 / var_sum
var_e_adj = sd_e**2 - sd_e**4 / var_sum
cov_he = -sd_h**2 * sd_e**2 / var_sum

# Independent road: weighted linear least squares for (h, e).
design = np.array([[1.0, 0.0], [0.0, 1.0], [1.0, 1.0]])
sds = np.array([sd_h, sd_e, sd_gap_inp])
scaled_design = design / sds[:, None]
observed = np.array([h_inp, e_inp, gap_inp])
solution = np.linalg.lstsq(scaled_design, observed / sds, rcond=None)[0]
assert np.allclose(solution, [h_adj, e_adj], atol=1e-12)
assert abs(solution.sum() - gap_adj) < 1e-12
fit_cov = np.linalg.inv(scaled_design.T @ scaled_design)
assert np.allclose(fit_cov, [[var_h_adj, cov_he], [cov_he, var_e_adj]],
                   atol=1e-12)

# ------------------------------------------------ offsets and covariance
valence_offset = h_adj - level_gaas
conduction_offset = gap_gaas - level_gaas - e_adj
var_levels = var_h_adj + sd_gaas**2
var_v = var_levels + sd_rule**2
var_c = sd_gap_gaas**2 + sd_gaas**2 + var_e_adj + sd_rule**2
cov_vc = sd_gaas**2 + sd_rule**2 - cov_he
offset_cov = np.array([[var_v, cov_vc], [cov_vc, var_c]])
sd_v, sd_c = np.sqrt(var_v), np.sqrt(var_c)
sd_v_small = np.sqrt(var_levels + sd_rule_small**2)
correlation = cov_vc / (sd_v * sd_c)
offsets = np.array([valence_offset, conduction_offset])
prob_staggered = multivariate_normal(-offsets, offset_cov).cdf([0.0, 0.0])
interface_gap = gap_adj - valence_offset

# Monte Carlo: place true band edges, simulate measurements, refit each set.
rng = np.random.default_rng(12345)
count = 400000
true_h, true_e, true_level_gaas, true_gap_gaas = 0.77, 0.63, 0.50, 1.50
delta = rng.normal(0.0, sd_rule, count)
edge_inp = -true_h                       # Fe level in InP is the zero
edge_gaas = delta - true_level_gaas
true_v = edge_gaas - edge_inp
true_c = edge_gaas + true_gap_gaas - (edge_inp + true_h + true_e)
truth = np.array([true_h, true_e, true_h + true_e])
noisy = truth[:, None] + sds[:, None] * rng.normal(size=(3, count))
fits = np.linalg.lstsq(scaled_design, noisy / sds[:, None], rcond=None)[0]
noisy_level = true_level_gaas + rng.normal(0.0, sd_gaas, count)
noisy_gap = true_gap_gaas + rng.normal(0.0, sd_gap_gaas, count)
errors = np.array([fits[0] - noisy_level - true_v,
                   noisy_gap - noisy_level - fits[1] - true_c])
sample_cov = np.cov(errors)
# Sampling error of a variance is about 0.2 percent here.
assert np.allclose(sample_cov, offset_cov, rtol=0.012)
assert np.all(np.abs(errors.mean(axis=1)) < 1e-3)
possible = offsets[:, None] - errors
prob_sampled = np.mean(np.all(possible > 0, axis=0))
assert abs(prob_sampled - prob_staggered) < 1e-3

# ------------------------------------------------ common bias
bias = 0.02
biased_data = np.array([h_inp + bias, e_inp, gap_inp]) / sds
biased_fit = np.linalg.lstsq(scaled_design, biased_data, rcond=None)[0]
bias_effect = biased_fit[0] - (level_gaas + bias) - valence_offset
assert abs(bias_effect + bias * sd_h**2 / var_sum) < 1e-12


# ------------------------------------------------ optical thresholds
def curve_fe2(q):
    return 0.04 * q**2 + 0.01 * q**4


def curve_fe3(q):
    return 0.06 * (q - 0.8)**2 + 0.005 * (q - 0.8)**4


thermal_e, thermal_h = 0.63, 0.77
rest2 = minimize_scalar(curve_fe2, bounds=(-2, 2), method="bounded",
                        options={"xatol": 1e-10}).x
rest3 = minimize_scalar(curve_fe3, bounds=(-2, 3), method="bounded",
                        options={"xatol": 1e-10}).x
optical_e = thermal_e + curve_fe3(rest2) - curve_fe2(rest2)
optical_h = thermal_h + curve_fe2(rest3) - curve_fe3(rest3)
relax3 = curve_fe3(rest2) - curve_fe3(rest3)
relax2 = curve_fe2(rest3) - curve_fe2(rest2)
excess = optical_e + optical_h - (thermal_e + thermal_h)
assert abs(excess - relax2 - relax3) < 1e-9 and excess > 0.01
# The half difference keeps only half the difference of the relaxations.
half_difference = (optical_h - optical_e + thermal_e + thermal_h) / 2
assert abs(half_difference - thermal_h - (relax2 - relax3) / 2) < 1e-9
relaxation = misclosure / 2
sd_relaxation = np.sqrt(var_sum) / 2
level_no_relax = (h_inp - e_inp + gap_inp) / 2

# ------------------------------------------------ wrong-temperature gap
gap_shrink = 0.08
h_warm = adjust(h_inp, e_inp, gap_inp - gap_shrink)[0]
warm_shift = h_warm - h_adj
warm_closure = (misclosure + gap_shrink) / np.sqrt(var_sum)

# ------------------------------------------------ coherent GaAs on InP
misfit, elastic_ratio = 0.038, 0.45
shear_potential, spin_orbit, hydro_potential = -2.0, 0.34, 1.0
strain_normal = -2 * elastic_ratio * misfit


def elastic_energy(normal):
    """Cubic energy density divided by C11, in-plane strain fixed."""
    return (0.5 * (2 * misfit**2 + normal**2)
            + elastic_ratio * (misfit**2 + 2 * misfit * normal))


relaxed = minimize_scalar(elastic_energy, bracket=(-0.1, 0.1)).x
assert abs(relaxed - strain_normal) < 1e-6
shear = -shear_potential * (misfit - strain_normal)
root = np.sqrt(spin_orbit**2 + 2 * spin_orbit * shear + 9 * shear**2)
light_shift = 0.5 * (shear - spin_orbit + root)
heavy_shift = -shear

raise1 = np.sqrt(2) * np.diag([1.0, 1.0], 1)
orb = [(raise1 + raise1.T) / 2, (raise1 - raise1.T) / 2j,
       np.diag([1.0, 0.0, -1.0])]
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5])]
six_band = np.zeros((6, 6), dtype=complex)
for axis, strain in enumerate([misfit, misfit, strain_normal]):
    quad = orb[axis] @ orb[axis] - 2 * np.eye(3) / 3
    six_band += -3 * shear_potential * strain * np.kron(quad, np.eye(2))
    six_band += 2 * spin_orbit / 3 * np.kron(orb[axis], spin[axis])
band_shifts = np.linalg.eigvalsh(six_band) - spin_orbit / 3
assert abs(band_shifts[-1] - light_shift) < 1e-10
assert np.min(np.abs(band_shifts - heavy_shift)) < 1e-10
hydro_shift = hydro_potential * (2 * misfit + strain_normal)

# ------------------------------------------------ thermal current factor
temperature = 300.0
thermal_energy = constants.k * temperature / constants.e
current_factor = np.exp(sd_v / thermal_energy)

# ---------------------------------------------------------------- output
print("INPUTS (rough values; sd = assigned standard deviation)")
print(f"GaAs Fe level above Ev: {level_gaas:.2f} eV, sd {sd_gaas:.2f} eV")
print(f"InP Fe level above Ev, h: {h_inp:.2f} eV, sd {sd_h:.2f} eV")
print(f"InP Fe level below Ec, e: {e_inp:.2f} eV, sd {sd_e:.2f} eV")
print(f"InP gap: {gap_inp:.1f} eV, sd {sd_gap_inp:.2f} eV")
print(f"GaAs gap: {gap_gaas:.1f} eV, sd {sd_gap_gaas:.2f} eV")
print(f"rule sd: {sd_rule:.2f} eV; smaller: {sd_rule_small:.2f} eV")
print("MODEL CHAINS")
print(f"edges: {edge_a:.1f}, {edge_b:.1f} eV; gaps: {gap_a}, {gap_b} eV")
print(f"hopping {hop} eV, bare level {bare} eV, coupling {coupling} eV")
print(f"hybridization shift, host A: {level_a - bare:.4f} eV")
print(f"hybridization shift, host B: {level_b - bare:.4f} eV")
print(f"misalignment delta: {model_delta:.4f} eV")
print(f"offset true {model_true:.4f}, inferred {model_inferred:.4f} eV")
print("ADJUSTED InP ENERGIES")
print(f"misclosure: {misclosure:.3f} eV, sd {np.sqrt(var_sum):.4f} eV")
print(f"weight sd_h^2/S: {sd_h**2 / var_sum:.4f}")
print(f"weight sd_gap^2/S: {sd_gap_inp**2 / var_sum:.4f}")
print(f"adjusted h: {h_adj:.4f} eV, sd {np.sqrt(var_h_adj):.4f} eV")
print(f"adjusted e: {e_adj:.4f} eV, sd {np.sqrt(var_e_adj):.4f} eV")
print(f"covariance of adjusted h and e: {cov_he:.3e} eV^2")
print(f"adjusted gap: {gap_adj:.4f} eV")
print("OFFSETS, GaAs minus InP")
print(f"valence offset: {valence_offset:.4f} eV")
print(f"  sd from levels alone: {np.sqrt(var_levels):.4f} eV")
print(f"  total sd: {sd_v:.4f} eV; with smaller rule sd: "
      f"{sd_v_small:.4f} eV")
print(f"  rule share of variance: {100 * sd_rule**2 / var_v:.1f} %")
print(f"conduction offset: {conduction_offset:.4f} eV, sd {sd_c:.4f} eV")
print(f"covariance: {cov_vc:.5f} eV^2; correlation: {correlation:.3f}")
print(f"interface gap: {interface_gap:.3f} eV")
print(f"probability both offsets positive: {prob_staggered:.4f}")
print(f"  Monte Carlo value: {prob_sampled:.4f}")
print(f"  Monte Carlo sd: valence {np.sqrt(sample_cov[0, 0]):.4f}, "
      f"conduction {np.sqrt(sample_cov[1, 1]):.4f} eV")
print("BIAS AND NEGLECTED EFFECTS")
print(f"common bias {bias:.2f} eV moves valence offset: "
      f"{bias_effect:.4f} eV")
print(f"mean relaxation from closure: {relaxation:.3f} eV, "
      f"sd {sd_relaxation:.3f} eV")
print(f"InP level free of equal relaxation: {level_no_relax:.3f} eV")
print(f"gap too small by {gap_shrink:.2f} eV moves offset: "
      f"{warm_shift:.4f} eV")
print(f"  misclosure then: {warm_closure:.2f} standard deviations")
print(f"misfit: {100 * misfit:.1f} %, C12/C11: {elastic_ratio:.2f}")
print(f"shear potential {shear_potential:.1f} eV, "
      f"spin-orbit {spin_orbit:.2f} eV")
print(f"normal strain: {100 * strain_normal:.2f} %")
print(f"strain shear energy: {shear:.4f} eV")
print(f"light-hole shift: {light_shift:.4f} eV")
print(f"heavy-hole shift: {heavy_shift:.4f} eV")
print(f"hydrostatic potential size {hydro_potential:.1f} eV, "
      f"shift size {hydro_shift:.3f} eV")
print(f"kT at {temperature:.0f} K: {thermal_energy:.5f} eV")
print(f"current factor for one sd of valence offset: {current_factor:.0f}")
print("every check passed")
```

It prints:

```
INPUTS (rough values; sd = assigned standard deviation)
GaAs Fe level above Ev: 0.50 eV, sd 0.03 eV
InP Fe level above Ev, h: 0.78 eV, sd 0.03 eV
InP Fe level below Ec, e: 0.64 eV, sd 0.03 eV
InP gap: 1.4 eV, sd 0.02 eV
GaAs gap: 1.5 eV, sd 0.02 eV
rule sd: 0.10 eV; smaller: 0.05 eV
MODEL CHAINS
edges: 0.0, -0.3 eV; gaps: 1.5, 1.4 eV
hopping 2.0 eV, bare level 0.45 eV, coupling 0.5 eV
hybridization shift, host A: 0.0829 eV
hybridization shift, host B: 0.0531 eV
misalignment delta: 0.0298 eV
offset true 0.3000, inferred 0.2702 eV
ADJUSTED InP ENERGIES
misclosure: 0.020 eV, sd 0.0469 eV
weight sd_h^2/S: 0.4091
weight sd_gap^2/S: 0.1818
adjusted h: 0.7718 eV, sd 0.0231 eV
adjusted e: 0.6318 eV, sd 0.0231 eV
covariance of adjusted h and e: -3.682e-04 eV^2
adjusted gap: 1.4036 eV
OFFSETS, GaAs minus InP
valence offset: 0.2718 eV
  sd from levels alone: 0.0378 eV
  total sd: 0.1069 eV; with smaller rule sd: 0.0627 eV
  rule share of variance: 87.5 %
conduction offset: 0.3682 eV, sd 0.1088 eV
covariance: 0.01127 eV^2; correlation: 0.969
interface gap: 1.132 eV
probability both offsets positive: 0.9945
  Monte Carlo value: 0.9944
  Monte Carlo sd: valence 0.1068, conduction 0.1087 eV
BIAS AND NEGLECTED EFFECTS
common bias 0.02 eV moves valence offset: -0.0082 eV
mean relaxation from closure: 0.010 eV, sd 0.023 eV
InP level free of equal relaxation: 0.770 eV
gap too small by 0.08 eV moves offset: -0.0327 eV
  misclosure then: 2.13 standard deviations
misfit: 3.8 %, C12/C11: 0.45
shear potential -2.0 eV, spin-orbit 0.34 eV
normal strain: -3.42 %
strain shear energy: 0.1444 eV
light-hole shift: 0.2190 eV
heavy-hole shift: -0.1444 eV
hydrostatic potential size 1.0 eV, shift size 0.042 eV
kT at 300 K: 0.02585 eV
current factor for one sd of valence offset: 63
every check passed
```
